# Vapour Pressure of a Classical Einstein Crystal: a numerical check

```python
"""Vapour pressure of a classical Einstein crystal.

Result under test (Hartree atomic units, hbar = 1, h = 2 pi):
    p = (m / 2 pi)^(3/2) * omega^3 * kT^(-1/2) * exp(-u0 / kT)
m      mass of a structureless molecule
omega  angular frequency of its isotropic harmonic cage
u0     energy per molecule needed to separate the static crystal into
       molecules at rest far apart (the crystal itself lies at -u0)
kT     thermal energy
The independent side is a closed box holding crystal and ideal vapour. Its
canonical partition function is summed over all divisions of the molecules.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, gammaln

PLANCK = 2.0 * np.pi


def integrate(function, low, high):
    return quad(function, low, high, epsabs=0.0, epsrel=1e-11, limit=300)[0]


def momentum_integral(m, kT):
    return integrate(lambda q: np.exp(-q * q / (2 * m * kT)), -900.0, 900.0)


def position_integral(m, omega, kT):
    return integrate(lambda x: np.exp(-m * omega**2 * x * x / (2 * kT)),
                     -3.0, 3.0)


def box_pressure(m, omega, u0, kT, total=20000, volume=1e12, site_volume=0.0):
    """kT d(ln Z)/dV of a box with crystal and vapour, by explicit summation."""
    momentum = momentum_integral(m, kT) / PLANCK
    log_site = u0 / kT + 3 * np.log(momentum * position_integral(m, omega, kT))
    n_gas = np.arange(total + 1)
    gas_volume = volume - site_volume * (total - n_gas)
    log_weight = ((total - n_gas) * log_site
                  + n_gas * (np.log(gas_volume) + 3 * np.log(momentum))
                  - gammaln(n_gas + 1))
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    assert weight[-1] < 1e-12      # the crystal never evaporates completely
    return kT * np.sum(weight * n_gas / gas_volume)


def formula_pressure(m, omega, u0, kT):
    return (m / (2 * np.pi))**1.5 * omega**3 / np.sqrt(kT) * np.exp(-u0 / kT)


# Round model parameters
mass, omega, u0, site_volume = 7.0e5, 2.0e-4, 0.03, 2000.0
kT, kT_warm = 0.00125, 0.0015

# Pressure formula against the box, in several states
for state in [(mass, omega, u0, kT), (mass, omega, u0, kT_warm),
              (mass, 2 * omega, u0, kT), (mass, omega, 0.032, kT),
              (2 * mass, omega, u0, kT), (mass, omega, u0, 0.001)]:
    assert abs(box_pressure(*state) / formula_pressure(*state) - 1) < 1e-7

p_box = box_pressure(mass, omega, u0, kT)
p_box_warm = box_pressure(mass, omega, u0, kT_warm)
p_box_stiff = box_pressure(mass, 2 * omega, u0, kT)
p = formula_pressure(mass, omega, u0, kT)
p_warm = formula_pressure(mass, omega, u0, kT_warm)
p_stiff = formula_pressure(mass, 2 * omega, u0, kT)

# Exponents extracted from the box pressures
omega_exponent = np.log(p_box_stiff / p_box) / np.log(2)
boltzmann_gain = np.exp(u0 / kT - u0 / kT_warm)
T_exponent = np.log(p_box_warm / p_box / boltzmann_gain) / np.log(kT_warm / kT)
assert abs(omega_exponent - 3) < 1e-6
assert abs(T_exponent + 0.5) < 1e-6

# Mass drops out when the force constant is held fixed
p_heavy = box_pressure(2 * mass, omega / np.sqrt(2), u0, kT)
assert abs(p_heavy / p_box - 1) < 1e-7

# Thermal cage volume from quadrature
cage_volume = (2 * np.pi * kT / (mass * omega**2))**1.5
assert abs(position_integral(mass, omega, kT)**3 / cage_volume - 1) < 1e-9

# Heat of sublimation: slope of box pressures, and enthalpies from averages
beta, step = 1 / kT, 1.0
heat_slope = -(np.log(box_pressure(mass, omega, u0, 1 / (beta + step)))
               - np.log(box_pressure(mass, omega, u0, 1 / (beta - step)))) / (2 * step)
kinetic = 3 * integrate(
    lambda q: q * q / (2 * mass) * np.exp(-q * q / (2 * mass * kT)),
    -900.0, 900.0) / momentum_integral(mass, kT)
stiffness = mass * omega**2
potential = 3 * integrate(
    lambda x: stiffness * x * x / 2 * np.exp(-stiffness * x * x / (2 * kT)),
    -3.0, 3.0) / position_integral(mass, omega, kT)
vapour_enthalpy = kinetic + kT
crystal_enthalpy = -u0 + kinetic + potential
heat = u0 - kT / 2
assert abs(heat_slope - heat) < 1e-7
assert abs(vapour_enthalpy - crystal_enthalpy - heat) < 1e-10

# Finite crystal volume, tested with a hugely exaggerated site volume
big_site = 2e8
p_crowded = box_pressure(mass, omega, u0, kT, total=10000, volume=1e13,
                         site_volume=big_site)
p_implicit = brentq(lambda y: y - np.exp(y * p * big_site / kT), 1.0, 1.5) * p
assert p_implicit / p > 1.05
assert abs(p_crowded / p_implicit - 1) < 2e-4
volume_correction = p * site_volume / kT

# Quantum correction from an explicit sum over oscillator levels
x = omega / kT
level_sum = np.sum(np.exp(-(np.arange(2000) + 0.5) * x))
quantum_factor = (1 / (x * level_sum))**3
assert abs(quantum_factor - (np.sinh(x / 2) / (x / 2))**3) < 1e-10
assert abs(quantum_factor - (1 + x**2 / 8)) < 1e-5

# Part of the cage integral where the harmonic energy exceeds u0
edge = np.sqrt(2 * u0 / stiffness)
tail = integrate(lambda r: 4 * np.pi * r * r * np.exp(-stiffness * r * r / (2 * kT)),
                 edge, edge + 2.0) / cage_volume
s = u0 / kT
assert abs(tail / (erfc(np.sqrt(s)) + 2 * np.sqrt(s / np.pi) * np.exp(-s)) - 1) < 1e-6

hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
pascal = hartree / bohr**3
kelvin = hartree / const.k

print(f"mass m                              {mass:.0f} electron masses")
print(f"cage frequency omega                {omega:.4f} a.u.")
print(f"lattice energy u0                   {u0:.3f} hartree")
print(f"crystal volume per molecule v       {site_volume:.0f} bohr^3")
print(f"thermal energy kT                   {kT:.5f} hartree")
print(f"temperature T                       {kT * kelvin:.1f} K")
print(f"force constant m omega^2            {stiffness:.4f} hartree/bohr^2")
print(f"rms displacement per axis           {np.sqrt(kT / stiffness):.4f} bohr")
print(f"thermal cage volume v_c             {cage_volume:.5f} bohr^3")
print(f"kT / v_c                            {kT / cage_volume:.5e} a.u. of pressure")
print(f"u0 / kT                             {s:.3f} (no unit)")
print(f"Boltzmann factor                    {np.exp(-s):.5e} (no unit)")
print(f"vapour pressure, formula            {p:.5e} a.u. of pressure")
print(f"vapour pressure, box sum            {p_box:.5e} a.u. of pressure")
print(f"vapour pressure, formula            {p * pascal:.3f} Pa")
print(f"warmer state: kT                    {kT_warm:.5f} hartree")
print(f"warmer state: T                     {kT_warm * kelvin:.1f} K")
print(f"warmer state: pressure              {p_warm:.5e} a.u. of pressure")
print(f"warmer state: pressure              {p_warm * pascal:.1f} Pa")
print(f"warming: Boltzmann gain             {boltzmann_gain:.3f} (no unit)")
print(f"warming: square-root factor         {np.sqrt(kT / kT_warm):.4f} (no unit)")
print(f"warming: total pressure ratio       {p_warm / p:.3f} (no unit)")
print(f"doubled omega: pressure             {p_stiff:.5e} a.u. of pressure")
print(f"doubled omega: pressure             {p_stiff * pascal:.2f} Pa")
print(f"doubled omega: box pressure ratio   {p_box_stiff / p_box:.5f} (no unit)")
print(f"exponent of omega from box          {omega_exponent:.5f} (no unit)")
print(f"exponent of T from box              {T_exponent:.5f} (no unit)")
print(f"double mass, same force constant:")
print(f"  box pressure ratio                {p_heavy / p_box:.6f} (no unit)")
print(f"vapour enthalpy per molecule        {vapour_enthalpy:.6f} hartree")
print(f"crystal enthalpy per molecule       {crystal_enthalpy:.6f} hartree")
print(f"heat of sublimation u0 - kT/2       {heat:.6f} hartree")
print(f"heat from slope of box pressures    {heat_slope:.6f} hartree")
print(f"p v / kT                            {volume_correction:.2e} (no unit)")
print(f"volume per vapour molecule kT/p     {kT / p:.3e} bohr^3")
print(f"exaggerated v for the volume test   {big_site:.1e} bohr^3")
print(f"  pressure ratio p/p0, box          {p_crowded / p:.4f} (no unit)")
print(f"  pressure ratio p/p0, implicit law {p_implicit / p:.4f} (no unit)")
print(f"hbar omega / kT                     {x:.3f} (no unit)")
print(f"quantum factor from level sum       {quantum_factor:.6f} (no unit)")
print(f"estimate 1 + x^2/8                  {1 + x**2 / 8:.6f} (no unit)")
print(f"radius where cage energy equals u0  {edge:.3f} bohr")
print(f"cage integral beyond that radius    {tail:.2e} (fraction)")
print("checks complete")
```

Running it gives:

```
mass m                              700000 electron masses
cage frequency omega                0.0002 a.u.
lattice energy u0                   0.030 hartree
crystal volume per molecule v       2000 bohr^3
thermal energy kT                   0.00125 hartree
temperature T                       394.7 K
force constant m omega^2            0.0280 hartree/bohr^2
rms displacement per axis           0.2113 bohr
thermal cage volume v_c             0.14856 bohr^3
kT / v_c                            8.41419e-03 a.u. of pressure
u0 / kT                             24.000 (no unit)
Boltzmann factor                    3.77513e-11 (no unit)
vapour pressure, formula            3.17647e-13 a.u. of pressure
vapour pressure, box sum            3.17647e-13 a.u. of pressure
vapour pressure, formula            9.345 Pa
warmer state: kT                    0.00150 hartree
warmer state: T                     473.7 K
warmer state: pressure              1.58319e-11 a.u. of pressure
warmer state: pressure              465.8 Pa
warming: Boltzmann gain             54.598 (no unit)
warming: square-root factor         0.9129 (no unit)
warming: total pressure ratio       49.841 (no unit)
doubled omega: pressure             2.54118e-12 a.u. of pressure
doubled omega: pressure             74.76 Pa
doubled omega: box pressure ratio   8.00000 (no unit)
exponent of omega from box          3.00000 (no unit)
exponent of T from box              -0.50000 (no unit)
double mass, same force constant:
  box pressure ratio                1.000000 (no unit)
vapour enthalpy per molecule        0.003125 hartree
crystal enthalpy per molecule       -0.026250 hartree
heat of sublimation u0 - kT/2       0.029375 hartree
heat from slope of box pressures    0.029375 hartree
p v / kT                            5.08e-07 (no unit)
volume per vapour molecule kT/p     3.935e+09 bohr^3
exaggerated v for the volume test   2.0e+08 bohr^3
  pressure ratio p/p0, box          1.0551 (no unit)
  pressure ratio p/p0, implicit law 1.0551 (no unit)
hbar omega / kT                     0.160 (no unit)
quantum factor from level sum       1.003204 (no unit)
estimate 1 + x^2/8                  1.003200 (no unit)
radius where cage energy equals u0  1.464 bohr
cage integral beyond that radius    2.13e-10 (fraction)
checks complete
```
